# Caroli transmission for a Wannier Hamiltonian and the counting of right-moving waves: verification in Python

```python
"""
Result under test: for independent electrons in an orthonormal Wannier basis,
    T(E) = Tr[Gamma_L G Gamma_R G^dagger]
is the transmission through a conductor between two periodic leads, and in a
perfect wire T(E) is the number of Bloch waves at E with positive velocity.
h0: Hamiltonian of one principal layer; h1: block from layer n to layer n+1
(row n, column n+1); G: retarded Green function of the conductor;
Gamma = i(Sigma - Sigma^dagger), Sigma: lead self-energy.
Rydberg units: hbar = 1, kinetic energy p^2, lengths in bohr, energies in Ry.
Bloch phases are per cell or per layer, in radians. Counts are per spin.
"""
import numpy as np
from scipy.linalg import eig, eigh, inv, svd
from scipy.optimize import brentq
from scipy.constants import e as charge, h as planck

ETA = 1e-8        # small imaginary part of the energy, Ry
START_ETA = 1e-6  # larger value, used only for the starting approximation


def dag(m):
    return m.conj().T


def decimated_start(energy, onsite, outward):
    """Approximate retarded surface Green function by layer doubling."""
    z = (energy + 1j * START_ETA) * np.eye(len(onsite))
    a, b = outward.astype(complex), dag(outward).astype(complex)
    bulk = onsite.astype(complex)
    surface = bulk.copy()
    for _ in range(80):
        g = inv(z - bulk)
        away = a @ g @ b
        surface = surface + away
        bulk = bulk + away + b @ g @ a
        a, b = a @ g @ a, b @ g @ b
        if max(np.abs(a).max(), np.abs(b).max()) < 1e-15:
            return inv(z - surface)
    raise RuntimeError("decimation did not converge")


def surface_green(energy, onsite, outward):
    """Surface Green function g = (z - onsite - outward g outward^dagger)^-1
    of a half-infinite lead; outward couples a layer to the next one farther
    from the conductor. Doubling loses digits when a finite block of layers
    is resonant, so Newton steps on the defining equation restore them."""
    n = len(onsite)
    z = (energy + 1j * ETA) * np.eye(n)
    back = dag(outward)
    g = decimated_start(energy, onsite, outward)
    for _ in range(12):
        f = inv(z - onsite - outward @ g @ back)
        linear = np.eye(n * n) - np.kron(f @ outward, (back @ f).T)
        change = np.linalg.solve(linear, (f - g).ravel()).reshape(n, n)
        g = g + change
        if np.abs(change).max() < 1e-10 * np.abs(g).max():
            return g
    raise RuntimeError("Newton refinement did not converge")


def open_conductor(energy, h0, h1, h_c):
    """Green function and both broadening matrices of the conductor."""
    n, size = len(h0), len(h_c)
    sigma_l = np.zeros((size, size), complex)
    sigma_r = np.zeros((size, size), complex)
    sigma_l[:n, :n] = dag(h1) @ surface_green(energy, h0, dag(h1)) @ h1
    sigma_r[-n:, -n:] = h1 @ surface_green(energy, h0, h1) @ dag(h1)
    green = inv((energy + 1j * ETA) * np.eye(size) - h_c - sigma_l - sigma_r)
    return (green, 1j * (sigma_l - dag(sigma_l)),
            1j * (sigma_r - dag(sigma_r)))


def caroli(energy, h0, h1, h_c):
    green, gam_l, gam_r = open_conductor(energy, h0, h1, h_c)
    return np.trace(gam_l @ green @ gam_r @ dag(green)).real


def count_up(bands, energy):
    """Upward crossings of energy by bands sampled on a full phase period."""
    return int(np.sum((bands[:-1] < energy) & (bands[1:] >= energy)))


def lead_modes(energy, h0, h1):
    """All solutions psi_n = u lambda^n, split by direction."""
    n = len(h0)
    one, zero = np.eye(n), np.zeros((n, n))
    left = np.block([[zero, one], [-dag(h1), energy * one - h0]])
    right = np.block([[one, zero], [zero, h1]])
    lam, vec = eig(left, right)
    u = vec[:n] / np.linalg.norm(vec[:n], axis=0)
    speed = np.array([-2 * (lam[j] * (u[:, j].conj() @ h1 @ u[:, j])).imag
                      for j in range(2 * n)])
    running = np.abs(np.abs(lam) - 1) < 1e-7
    to_right = np.where(running, speed > 0, np.abs(lam) < 1)
    assert to_right.sum() == n
    pick = lambda s: (lam[s], u[:, s], speed[s], running[s])
    return pick(to_right), pick(~to_right)


def matched_transmission(energy, h0, h1, defect):
    """Transmission from explicit scattering waves, one-layer conductor."""
    (lp, up, vp, rp), (lm, um, _, _) = lead_modes(energy, h0, h1)
    n = len(h0)
    centre = energy * np.eye(n) - h0 - defect
    system = np.block([[um, -up],
                       [-dag(h1) @ um / lm, centre @ up - h1 @ (up * lp)]])
    total = 0.0
    for j in np.flatnonzero(rp):
        source = np.concatenate([-up[:, j], dag(h1) @ up[:, j] / lp[j]])
        t = np.linalg.solve(system, source)[n:]
        total += np.sum(np.abs(t[rp])**2 * vp[rp]) / vp[j]
    return total


# ---- random complex wire without time-reversal symmetry ----
rng = np.random.default_rng(7)


def random_complex(n):
    return rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))


r0 = random_complex(3)
r0 = 0.15 * (r0 + dag(r0))
r1 = -np.eye(3) + 0.12 * random_complex(3)
rd = random_complex(3)
rd = 0.4 * (rd + dag(rd))
phases = np.linspace(-np.pi, np.pi, 1201)
r_bands = np.array([np.linalg.eigvalsh(
    r0 + r1 * np.exp(1j * p) + dag(r1) * np.exp(-1j * p)) for p in phases])
print("Random complex 3-orbital wire: E (Ry), right-movers, T perfect,"
      " T defect, T matched waves")
for energy in (-1.1, 0.1, 1.2):
    number = count_up(r_bands, energy)
    green, gam_l, gam_r = open_conductor(energy, r0, r1, r0)
    perfect = np.trace(gam_l @ green @ gam_r @ dag(green)).real
    (lam, u, v, run), _ = lead_modes(energy, r0, r1)
    assert run.sum() == number and abs(perfect - number) < 1e-4
    step = surface_green(energy, r0, r1) @ dag(r1)
    assert np.allclose(step @ u, u * lam, atol=1e-5)
    injected = green @ gam_l @ dag(green)
    assert np.allclose(step @ injected @ dag(step), injected, atol=1e-5)
    assert np.allclose(injected, (u[:, run] / v[run]) @ dag(u[:, run]),
                       atol=1e-5)
    green, gam_l, gam_r = open_conductor(energy, r0, r1, r0 + rd)
    t_caroli = np.trace(gam_l @ green @ gam_r @ dag(green)).real
    t_reverse = np.trace(gam_r @ green @ gam_l @ dag(green)).real
    t_match = matched_transmission(energy, r0, r1, rd)
    assert abs(t_caroli - t_match) < 1e-4
    assert abs(t_caroli - t_reverse) < 1e-5
    assert t_caroli < number - 1e-3
    print(f"  {energy:5.2f}  {number}  {perfect:.5f}  {t_caroli:.5f}"
          f"  {t_match:.5f}")

# ---- one band with several right-moving waves ----
hop = -0.1
c0 = np.array([[0, hop], [hop, 0]])
c1 = np.array([[hop, 0], [hop, hop]])
one_band = (2 * hop * np.cos(phases) + 2 * hop * np.cos(2 * phases))[:, None]
print(f"One-band chain, first and second hopping {hop:.2f} Ry:")
chain_counts = []
for energy in (-0.1, 0.1):
    number = count_up(one_band, energy)
    trans = caroli(energy, c0, c1, c0)
    assert abs(trans - number) < 1e-4
    chain_counts.append(number)
    print(f"  E = {energy:5.2f} Ry: right-movers {number}, T = {trans:.5f}")
assert max(chain_counts) > 1

# ---- current from time evolution of a finite chain ----
sites, barrier, temp, mu = 250, 0.1, 0.01, 0.05


def fermi(energy, level):
    return 1 / (np.exp((energy - level) / temp) + 1)


def chain(n):
    return hop * (np.eye(n, k=1) + np.eye(n, k=-1))


lead_e, lead_v = eigh(chain(sites))
full = chain(2 * sites + 1)
full[sites, sites] = barrier
density = np.zeros_like(full)
density[:sites, :sites] = (lead_v * fermi(lead_e, mu)) @ lead_v.T
density[sites + 1:, sites + 1:] = (lead_v * fermi(lead_e, -mu)) @ lead_v.T
full_e, full_v = eigh(full)


def right_number(time):
    evolve = (full_v * np.exp(-1j * full_e * time)) @ full_v.T
    occupation = np.sum((evolve @ density) * evolve.conj(), axis=1).real
    return occupation[sites + 1:].sum()


t_start, t_end = 600.0, 1600.0  # before reflections from the chain ends return to the barrier
current_time = (right_number(t_end) - right_number(t_start)) / (t_end - t_start)
grid = np.linspace(-0.19, 0.19, 381)
s0, s1, sc = np.zeros((1, 1)), np.array([[hop]]), np.array([[barrier]])
trans_grid = np.array([caroli(x, s0, s1, sc) for x in grid])
speed2 = 4 * hop**2 - grid**2
assert np.allclose(trans_grid, speed2 / (speed2 + barrier**2), atol=1e-4)
current_formula = np.sum(trans_grid * (fermi(grid, mu) - fermi(grid, -mu))
                         ) * (grid[1] - grid[0]) / (2 * np.pi)
assert abs(current_time / current_formula - 1) < 0.01
print(f"Chain with barrier {barrier:.2f} Ry, hopping {hop:.2f} Ry, leads of"
      f" {sites} sites")
print(f"  chemical potentials +/-{mu:.2f} Ry, kT = {temp:.2f} Ry,"
      f" times {t_start:.0f} to {t_end:.0f} hbar/Ry")
print(f"  T at band centre: {trans_grid[190]:.5f}")
print(f"  particle current, time evolution: {current_time:.6f} Ry/hbar")
print(f"  particle current, transmission:   {current_formula:.6f} Ry/hbar")

# ---- Wannier Hamiltonian of a continuous wire with two transverse modes ----
period, depth1, depth2, offset, mixing = 6.0, 0.20, 0.35, 0.16, 0.03
width2 = 2.0   # squared width of the trial Gaussians, bohr^2
reach = 6      # farthest hopping kept, in cells = cells per layer
recip = 2 * np.pi / period
waves = np.arange(-8, 9)
up_shift = np.eye(len(waves), k=-1)
cosine = up_shift + up_shift.T              # 2 cos(recip x)
sine = -1j * up_shift + 1j * up_shift.T     # 2 sin(recip x)


def wire_hamiltonian(phase):
    kinetic = np.diag((phase / period + recip * waves)**2)
    second = kinetic - depth2 * cosine + offset * np.eye(len(waves))
    return np.block([[kinetic - depth1 * cosine, mixing * sine],
                     [mixing * sine, second]])


mesh = 2 * np.pi * np.arange(-20, 20) / 40
hoppings = {r: np.zeros((2, 2), complex) for r in range(-reach, reach + 1)}
least_overlap = np.inf
for phase in mesh:
    energy2, states = eigh(wire_hamiltonian(phase), subset_by_index=[0, 1])
    gauss = np.exp(-(phase / period + recip * waves)**2 * width2 / 2)
    gauss /= np.linalg.norm(gauss)
    trial = np.kron(np.eye(2), gauss[:, None])
    left, sing, right = svd(dag(states) @ trial)
    least_overlap = min(least_overlap, sing.min())
    gauge = left @ right
    h_wannier = dag(gauge) @ np.diag(energy2) @ gauge
    for r in hoppings:
        hoppings[r] += h_wannier * np.exp(-1j * phase * r) / len(mesh)


def wannier_bloch(phase):
    return sum(m * np.exp(1j * phase * r) for r, m in hoppings.items())


pw_phases = np.linspace(-np.pi, np.pi, 601)
pw_bands = np.array([np.linalg.eigvalsh(wire_hamiltonian(p))[:3]
                     for p in pw_phases])
w_bands = np.array([np.linalg.eigvalsh(wannier_bloch(p)) for p in pw_phases])
band_error = np.abs(w_bands - pw_bands[:, :2]).max()
assert least_overlap > 0.5 and band_error < 5e-4
assert pw_bands[:, 2].min() > pw_bands[:, 1].max()

print(f"Two-mode wire: period {period:.1f} bohr, V1 = {depth1:.2f} Ry,"
      f" V2 = {depth2:.2f} Ry")
print(f"  mode offset {offset:.2f} Ry, mixing {mixing:.2f} Ry,"
      f" Gaussian width^2 {width2:.1f} bohr^2")
for b in range(3):
    print(f"  plane-wave band {b + 1}: {pw_bands[:, b].min():.5f} to"
          f" {pw_bands[:, b].max():.5f} Ry")
print(f"  smallest projection singular value: {least_overlap:.4f}")
for r in (0, 1, 2, reach):
    m = hoppings[r].real
    print(f"  H(R={r}) in Ry: 11 {m[0, 0]:.6f}, 12 {m[0, 1]:.6f},"
          f" 21 {m[1, 0]:.6f}, 22 {m[1, 1]:.6f}")
print(f"  largest band error after cutting at {reach} cells:"
      f" {band_error:.2e} Ry")

none = np.zeros((2, 2))
w0 = np.block([[hoppings.get(j - i, none) for j in range(reach)]
               for i in range(reach)])
w1 = np.block([[hoppings.get(reach + j - i, none) for j in range(reach)]
               for i in range(reach)])
shift = 0.05
w_defect = w0.copy()
w_defect[0, 0] += shift
w_long = np.block([[w_defect, w1], [dag(w1), w0]])

edges = np.sort(np.concatenate([pw_bands[:, :2].min(axis=0),
                                pw_bands[:, :2].max(axis=0)]))
samples = np.concatenate([[edges[0] - 0.03], (edges[1:] + edges[:-1]) / 2,
                          [edges[-1] + 0.03]])
quantum = charge**2 / planck * 1e6
print(f"  orbitals per layer: {len(w0)}; defect: {shift:.2f} Ry on one"
      " mode-1 orbital")
print("  E (Ry), right-movers (plane waves), T perfect, T defect,"
      " perfect G (uS/spin)")
wire_counts = []
for energy in samples:
    number = count_up(pw_bands[:, :2], energy)
    trans = caroli(energy, w0, w1, w0)
    trans_defect = caroli(energy, w0, w1, w_defect)
    assert abs(trans - number) < 1e-4
    assert -1e-6 < trans_defect < number + 1e-4
    assert abs(trans_defect - caroli(energy, w0, w1, w_long)) < 1e-4
    wire_counts.append(number)
    print(f"  {energy:8.5f}  {number}  {abs(trans):.5f}"
          f"  {abs(trans_defect):.5f}  {abs(trans) * quantum:.3f}")
assert max(wire_counts) == 2 and min(wire_counts) == 0

# flux carried by each right-moving wave against the plane-wave band slope
energy = samples[2]
gam_r = open_conductor(energy, w0, w1, w0)[2]
print(f"  right-movers at E = {energy:.5f} Ry: band, phase per cell (rad),"
      " flux (Ry), band slope (Ry)")
found = 0
for b in range(2):
    rising = (w_bands[:-1, b] < energy) & (w_bands[1:, b] >= energy)
    for i in np.flatnonzero(rising):
        phase = brentq(lambda p: np.linalg.eigvalsh(wannier_bloch(p))[b]
                       - energy, pw_phases[i], pw_phases[i + 1], xtol=1e-13)
        cell = eigh(wannier_bloch(phase))[1][:, b]
        layer = np.kron(np.exp(1j * phase * np.arange(reach)), cell)
        flux = (layer.conj() @ gam_r @ layer).real
        d = 1e-4
        slope = (np.linalg.eigvalsh(wire_hamiltonian(phase + d))[b]
                 - np.linalg.eigvalsh(wire_hamiltonian(phase - d))[b]) / (2 * d)
        # the cut hopping range changes the slope slightly
        assert abs(flux / slope - 1) < 0.02
        found += 1
        print(f"    {b + 1}  {phase:.5f}  {flux:.6f}  {slope:.6f}")
assert found == wire_counts[2]
print(f"  e^2/h = {quantum:.4f} uS")

print("no test failed")
```

Output:

```
Random complex 3-orbital wire: E (Ry), right-movers, T perfect, T defect, T matched waves
  -1.10  3  3.00000  2.47998  2.47998
   0.10  3  3.00000  2.55864  2.55864
   1.20  3  3.00000  2.46235  2.46235
One-band chain, first and second hopping -0.10 Ry:
  E = -0.10 Ry: right-movers 1, T = 1.00000
  E =  0.10 Ry: right-movers 2, T = 2.00000
Chain with barrier 0.10 Ry, hopping -0.10 Ry, leads of 250 sites
  chemical potentials +/-0.05 Ry, kT = 0.01 Ry, times 600 to 1600 hbar/Ry
  T at band centre: 0.80000
  particle current, time evolution: 0.012653 Ry/hbar
  particle current, transmission:   0.012654 Ry/hbar
Two-mode wire: period 6.0 bohr, V1 = 0.20 Ry, V2 = 0.35 Ry
  mode offset 0.16 Ry, mixing 0.03 Ry, Gaussian width^2 2.0 bohr^2
  plane-wave band 1: -0.07049 to 0.03432 Ry
  plane-wave band 2: -0.03527 to 0.05570 Ry
  plane-wave band 3: 0.45563 to 1.08475 Ry
  smallest projection singular value: 0.9751
  H(R=0) in Ry: 11 -0.014042, 12 -0.000000, 21 -0.000000, 22 -0.002163
  H(R=1) in Ry: 11 -0.030978, 12 -0.001135, 21 0.001135, 22 -0.017333
  H(R=2) in Ry: 11 0.003207, 12 0.000246, 21 -0.000246, 22 0.000838
  H(R=6) in Ry: 11 0.000006, 12 0.000001, 21 -0.000001, 22 -0.000000
  largest band error after cutting at 6 cells: 4.32e-06 Ry
  orbitals per layer: 12; defect: 0.05 Ry on one mode-1 orbital
  E (Ry), right-movers (plane waves), T perfect, T defect, perfect G (uS/spin)
  -0.10049  0  0.00000  0.00000  0.000
  -0.05288  1  1.00000  0.28791  38.740
  -0.00048  2  1.99999  1.53030  77.481
   0.04501  1  1.00000  0.33690  38.740
   0.08570  0  0.00000  0.00000  0.000
  right-movers at E = -0.00048 Ry: band, phase per cell (rad), flux (Ry), band slope (Ry)
    1  1.90143  0.061461  0.061470
    2  1.65787  0.035570  0.035570
  e^2/h = 38.7405 uS
no test failed
```
